# Cavity Quality Factor and the Emission Rate of a Broadband Emitter

Q: I am designing a light source for a silicon chip: an InAs quantum dot in a GaAs photonic-crystal cavity, emitting near 1300 nm at room temperature. My cavity has a quality factor \(Q=1000\). The Purcell factor is proportional to \(Q\), so a cavity with \(Q=10\,000\) and the same mode volume should make the dot emit ten times faster. Is anything wrong with that?

A: The proportionality has a condition attached, and your dot may not meet it. How wide is the emission line of a single dot?

Q: Roughly 10 meV, from dephasing by phonons. But the formula contains no emitter linewidth.

A: Then let us derive it and see where the linewidth was dropped. I use angular frequencies and rates throughout; when I quote one in meV, I mean \(\hbar\) times it. All linewidths are full widths at half maximum.

A transition with dipole moment \(d\) couples to a mode of volume \(V\) with strength
\[
g^2=\frac{d^2\omega}{2\varepsilon_0\hbar n^2V},
\]
if the dipole sits at the field maximum and is parallel to the field. Here \(n\) is the refractive index, taken as free of dispersion, and local-field corrections are left out. In bulk material the modes are plane waves in a large volume \(L^3\). Each has the same coupling with \(V\to L^3\), times \(\sin^2\theta\) after summing over two polarizations, where \(\theta\) is the angle between wave vector and dipole. The golden rule gives
\[
\gamma_0=2\pi\,\frac{d^2\omega}{2\varepsilon_0\hbar n^2L^3}\,
\frac{L^3}{(2\pi)^3}\int k^2\sin^2\theta\,\delta(\omega_k-\omega)\,dk\,d\Omega .
\]
The angular integral is \(8\pi/3\). With \(k=n\omega_k/c\), the radial integral is \(n^3\omega^2/c^3\). Hence
\[
\gamma_0=\frac{n\,\omega^3d^2}{3\pi\varepsilon_0\hbar c^3}.
\]

Q: And the cavity has one mode, broadened by its loss.

A: Yes. Its linewidth is \(\kappa=\omega/Q\), and its normalized Lorentzian has the peak value \(2/(\pi\kappa)\). If the emitter is a sharp line at that peak, the golden rule gives \(2\pi g^2\cdot 2/(\pi\kappa)=4g^2/\kappa\). Dividing by \(\gamma_0\),
\[
F_P=\frac{4g^2}{\kappa\gamma_0}
=\frac{2d^2Q}{\varepsilon_0\hbar n^2V}\,
\frac{3\pi\varepsilon_0\hbar c^3}{n\omega^3d^2}
=\frac{6\pi c^3Q}{n^3\omega^3V}
=\frac{3}{4\pi^2}\,\frac{Q}{V}\left(\frac{\lambda}{n}\right)^3 ,
\]
where the last step uses \(c/(n\omega)=(\lambda/n)/2\pi\). The linewidth was dropped at the words "a sharp line at that peak".

Q: So what replaces \(4g^2/\kappa\) when the emitter is broad?

A: We need equations that contain the dephasing. Start with the dot excited and the cavity empty. Let \(p_e\) be the probability that the dot is excited, \(p_c\) the probability that the photon is in the cavity, and \(s=\rho_{ec}\) the coherence between these two states. The dot decays into all other modes at rate \(\gamma\). I describe the phonons by pure dephasing without memory, which gives a Lorentzian emitter line of total width \(\Gamma\), including \(\gamma\).

A coherence decays at half the sum of the linewidths involved. With \(K=\kappa+\Gamma\) and detuning \(\Delta=\omega_e-\omega_c\), the coupling \(\hbar g(|e\rangle\langle c|+|c\rangle\langle e|)\) gives
\[
\dot p_e=-\gamma p_e-2g\,\mathrm{Im}\,s,\qquad
\dot p_c=-\kappa p_c+2g\,\mathrm{Im}\,s,
\]
\[
\dot s=-\left(\tfrac K2+i\Delta\right)s+ig\,(p_e-p_c).
\]
If the populations change little during the time \(2/K\), then \(s\) follows them, and we may set \(\dot s=0\):
\[
s=\frac{ig\,(p_e-p_c)}{K/2+i\Delta},\qquad
\mathrm{Im}\,s=\frac{g\,(K/2)\,(p_e-p_c)}{K^2/4+\Delta^2}.
\]
The flow from dot to cavity, \(2g\,\mathrm{Im}\,s\), is therefore \(R\,(p_e-p_c)\), with
\[
R=\frac{g^2K}{K^2/4+\Delta^2}
=\frac{4g^2}{\kappa+\Gamma}\;\frac{1}{1+4\Delta^2/(\kappa+\Gamma)^2}.
\]

Q: On resonance that is \(4g^2/(\kappa+\Gamma)\). Once \(\kappa\) is well below \(\Gamma\), reducing it further hardly matters.

A: That is the saturation. Define an emitter quality factor \(Q_e=\omega/\Gamma\). Then \(\kappa+\Gamma=\omega(1/Q+1/Q_e)\), and on resonance
\[
\frac{R}{\gamma_0}=\frac{3}{4\pi^2}\,\frac{Q_{\rm eff}}{V}\left(\frac{\lambda}{n}\right)^3,
\qquad \frac1{Q_{\rm eff}}=\frac1Q+\frac1{Q_e}.
\]
For \(Q\ll Q_e\) your formula returns. At \(Q=Q_e\) the rate is half its limiting value. For \(Q\gg Q_e\) it tends to \(4g^2/\Gamma\), which no longer contains \(Q\).

Q: I accept the algebra, but my picture says otherwise. A higher \(Q\) raises the density of states at the cavity frequency. Why does the dot not feel that?

A: Because the peak also becomes narrower. Integrate \(R\) over detuning, using \(\int d\Delta/(\Delta^2+a^2)=\pi/a\) with \(a=K/2\):
\[
\int_{-\infty}^{\infty}R\,d\Delta=g^2K\,\frac{2\pi}{K}=2\pi g^2 .
\]
This area does not depend on \(Q\). A sharp line placed at the peak gains from the height. A broad line samples the whole peak and gains nothing more once the peak lies well inside it.

The same statement can be written as an overlap. Let \(S\) be the emitter line and \(L_c\) the cavity line, both of unit area. The convolution of two Lorentzians is a Lorentzian whose width is the sum of the two, so
\[
2\pi g^2\int S(\omega)L_c(\omega)\,d\omega
=2\pi g^2\,\frac{K/2\pi}{\Delta^2+K^2/4}=R .
\]
When \(L_c\) is much narrower than \(S\), it acts as a delta function, and \(R\to2\pi g^2S(\omega_c)\).

There is also a picture in time. The coherence at time \(t\) is a sum of contributions from earlier times \(t-\tau\), weighted by \(e^{-(\kappa+\Gamma)\tau/2}\). With 10 meV of dephasing, the memory of the phase between dipole and field lasts about \(2/\Gamma=0.13\) ps. A cavity that keeps its field longer than this cannot use the extra time to build up coherence with the dot.

Q: Put in my numbers, then.

A: I take rough, typical values: wavelength 1300 nm, hence a photon energy of 953.7 meV; \(n=3.4\); \(V=0.7(\lambda/n)^3\); a bulk radiative lifetime of 1 ns, so \(\gamma_0=0.658\) µeV; and \(\Gamma=10\) meV. The emitter quality factor is \(Q_e=953.7/10=95.4\). The limiting enhancement is
\[
\frac{4g^2}{\Gamma\gamma_0}=\frac{3}{4\pi^2}\,\frac{95.4}{0.7}\approx10.4 .
\]
It also gives the coupling: \(g^2=10.35\times0.000658\times10/4=0.0170\) meV², so \(g=0.13\) meV.

At \(Q=1000\) the cavity line is 0.954 meV wide, about a tenth of the dot's line. The sharp-line formula gives \(F_P=109\), while \(R/\gamma_0=9.5\). At \(Q=10\,000\) the two numbers are 1086 and 10.3. Your tenfold increase in \(Q\) raises the transfer rate by about 9 percent.

Q: So a larger \(Q\) is useless for speed but harmless?

A: Not harmless without limit. \(R\) multiplies \(p_e-p_c\), not \(p_e\). A photon that stays in the cavity long enough can be absorbed again by the dot. So we must count the photons that actually leave.

We can find this without setting \(\dot s=0\). Integrate the three equations from \(t=0\) to infinity. Let \(T_e=\int p_e\,dt\) be the mean time the dot spends excited, and \(T_c=\int p_c\,dt\) the mean time the photon spends in the cavity. The coherence is zero at the start and at the end, so its integrated derivative vanishes, and the earlier relation for \(s\) holds for the integrals. The population \(p_e\) falls from 1 to 0, while \(p_c\) starts and ends at 0:
\[
-1=-\gamma T_e-R(T_e-T_c),\qquad 0=-\kappa T_c+R(T_e-T_c).
\]
The second equation gives \(T_c=RT_e/(R+\kappa)\). The probability of leaving through the cavity is \(\kappa T_c\). Per unit of excited time this is
\[
R_{\rm out}=\frac{\kappa T_c}{T_e}=\frac{R\kappa}{R+\kappa}.
\]
Inserting \(R(T_e-T_c)=\kappa T_c=R_{\rm out}T_e\) into the first equation gives \(T_e=1/(\gamma+R_{\rm out})\). Within this one-excitation model, these results hold for any \(g\).

Q: Then if \(\kappa\) is much smaller than \(R\), the output rate is just \(\kappa\), and a higher \(Q\) slows the source down. Where is the best point?

A: On resonance, take the reciprocal:
\[
\frac1{R_{\rm out}}=\frac1R+\frac1\kappa
=\frac{\kappa}{4g^2}+\frac{\Gamma}{4g^2}+\frac1\kappa .
\]
With \(g\) and \(\Gamma\) held fixed, the derivative with respect to \(\kappa\) is \(1/4g^2-1/\kappa^2\). It vanishes at \(\kappa=2g\), and this is a minimum because the second derivative, \(2/\kappa^3\), is positive. There the first and third terms are each \(1/2g\), so
\[
R_{\rm out}^{\max}=\frac{1}{1/g+\Gamma/4g^2}=\frac{4g^2}{\Gamma+4g}.
\]
For your dot this linewidth is 0.26 meV, or \(Q\approx3650\). It makes \(T_e\) shortest, but it does not count the time the photon then spends in the cavity. For small \(\gamma\), \(T_e+T_c\approx1/R+2/\kappa\), which is smallest at \(\kappa=2\sqrt2\,g\), near \(Q\approx2500\) to 2600. Likewise, when \(R\) is far above both \(\kappa\) and \(\gamma\), dot and cavity share the excitation equally and it decays at about \((\kappa+\gamma)/2\). The maximum of \(R_{\rm out}\) is very flat:

| \(Q\) | \(F_P\) | \(R/\gamma_0\) | \(R_{\rm out}/\gamma_0\) |
|---:|---:|---:|---:|
| 100 | 10.9 | 5.30 | 5.30 |
| 1000 | 109 | 9.45 | 9.39 |
| 3000 | 326 | 10.03 | 9.83 |
| 10 000 | 1086 | 10.26 | 9.58 |
| 100 000 | 10 856 | 10.34 | 6.04 |
| 1 000 000 | 108 558 | 10.35 | 1.27 |

The plateau is the window \(4g^2/\Gamma\ll\kappa\ll\Gamma\). In terms of \(Q\), its edges are near 95, where \(\kappa=\Gamma\), and near 140 000, where \(\kappa=4g^2/\Gamma\).

Q: Is the fall at the high end the onset of strong coupling?

A: Not for this dot. There \(R\) is still tiny compared with \(\Gamma\), so \(s\) follows the populations, and they obey
\[
\frac{d}{dt}\begin{pmatrix}p_e\\p_c\end{pmatrix}
=\begin{pmatrix}-(\gamma+R)&R\\R&-(\kappa+R)\end{pmatrix}
\begin{pmatrix}p_e\\p_c\end{pmatrix}.
\]
A real symmetric matrix has real eigenvalues, so nothing oscillates. The energy passes back and forth incoherently, and the decay has two exponential parts. When \(R\ll\kappa\), as at \(Q=1000\), one slow exponential dominates, and its rate is close to \(\gamma+R_{\rm out}\).

Q: What would happen if I cooled the dot until its line became narrow?

A: Suppose \(\Gamma\) falls to 0.01 meV, with wavelength, mode volume and \(\gamma_0\) held fixed for the comparison. Now \(\Gamma\) is far below \(2g\), so the window for a plateau has disappeared. The output rate rises with \(Q\) up to the same \(\kappa=2g\), but its maximum is now
\[
\frac{4g^2}{\Gamma+4g}=\frac{4(0.1305)^2}{0.01+4(0.1305)}\ \text{meV}=0.128\ \text{meV}\approx195\,\gamma_0 .
\]
The limit is set by the coupling rather than by dephasing. Finding the eigenvalues of the equations of motion numerically at this point gives an oscillation at 0.23 meV, so the dot and the cavity exchange energy coherently, but the exchange is strongly damped and little of the excitation returns to the dot. \(R_{\rm out}\) is then still the output per mean excited time, but it is no longer the rate of a single exponential.

Q: My sample has many dots, and their transition energies are spread over about 30 meV. Should I put 30 meV in place of \(\Gamma\)?

A: No. That width comes from differences between dots, which are fixed in time. Each dot has its own \(\Delta\) and its own 10 meV line. If I average \(R\) numerically over a Gaussian distribution of dot energies, 30 meV wide and centred on the cavity, I get \(3.0\,\gamma_0\) at \(Q=100\), \(3.7\,\gamma_0\) at \(Q=1000\) and \(3.8\,\gamma_0\) at \(Q=10\,000\). The average saturates too, at a lower level because many dots are detuned.

The difference shows when the individual lines are narrow. The average of \(R\) over a broad distribution then still saturates, because the area \(2\pi g^2\) is fixed. The average of \(R_{\rm out}\) does not stay there: its area over detuning is \(2\pi g^2/\sqrt{1+4g^2/\kappa K}\), which falls once \(\kappa K\) drops below \(4g^2\). Yet a dot that happens to be on resonance keeps gaining until \(\kappa\) approaches its own linewidth or \(2g\), whichever is larger. The ensemble then contains a few fast dots and many slow ones, and an average rate describes neither group.

Q: If the rate hardly changes between \(Q=1000\) and \(Q=10\,000\), does anything else change?

A: The spectrum of the output does. If \(R\) is far below both \(\kappa\) and \(\Gamma\), as for your warm dot at \(Q=1000\) and, less strictly, at \(Q=10\,000\), the cavity field is driven by the dipole without acting back on it appreciably. At frequency offset \(x\) from resonance, the field amplitude is the dipole amplitude times \(-ig/(\kappa/2-ix)\). Squaring the magnitude gives
\[
S_{\rm out}(x)\propto\frac{1}{(x^2+\Gamma^2/4)(x^2+\kappa^2/4)} .
\]
This is a product of the two lines. If their widths differ strongly, the narrower one sets the width; if they are similar, the product is clearly narrower than either. Solving numerically for the half-height points of the full model's spectrum, I find widths of 6.3 meV at \(Q=100\) and 0.95 meV at \(Q=1000\). On the plateau, a higher \(Q\) puts nearly the same number of photons into a narrower band. That helps if you need a narrow line, but it does not shorten the lifetime.

Q: And if I do need a shorter lifetime?

A: In the plateau window, \(R\approx4g^2/\Gamma\) and \(g^2\propto1/V\). You can reduce the mode volume, reduce the dephasing, or improve the position and orientation of the dot. A smaller \(V\) also raises \(4g^2/\Gamma\), so reabsorption begins at a lower \(Q\).

At \(Q=1000\), if the side modes emit at the bulk rate, \(\gamma=\gamma_0\), the total rate is \(1+9.39=10.39\) per ns. The mean excited time is then 96 ps, and the fraction of photons leaving through the cavity is \(9.39/10.39=0.90\).

Q: How far should I trust those numbers for a real device?

A: As a rough estimate for one well-placed dot. The input values are rough, and the model leaves out several effects that lower the rate or the yield. If the dipole direction is random in the plane and the local field is linearly polarized, the mean of \(\cos^2\) halves \(R\). If the device heats by 10 K and the dot shifts relative to the cavity by an assumed 0.4 meV/K, the 4 meV detuning multiplies \(R\) by 0.65 at \(Q=1000\). Together these turn 9.45 into \(9.45\times0.50\times0.65\approx3.1\).

Thermal excitation may matter more for the absolute speed. Take level steps of 60 meV for electrons and 15 meV for holes, with four shells of degeneracy 1, 2, 3 and 4. Boltzmann factors at 300 K then leave both carriers in their lowest levels only 22 percent of the time. This figure depends on how many shells are bound, because the hole step is below \(k_BT\): it is 27 percent with three shells and 18 percent with six. If the carriers redistribute among these levels faster than they emit, if the higher levels emit nothing, and if pairs whose spins forbid emission are left out of account, the rate of 10.39 per ns drops to about 2.2 per ns. A nonradiative rate of 1 per ns would then leave a radiative yield of \(2.2/3.2\approx0.7\). Etched surfaces can make that loss larger.

Q: Does any of this bring back the proportionality to \(Q\)?

A: No, though two of the assumptions behind the plateau deserve care. Phonon dephasing has some memory, so the real line is not a perfect Lorentzian. To lowest order in \(g\), the plateau is \(2\pi g^2S(\omega_c)\). A Gaussian line of the same width has a peak higher by \(\sqrt{\pi\ln2}\approx1.5\), so the shape moves the height of the plateau by up to that factor between these two cases, but does not remove it. If a narrow zero-phonon line survives on top of the broad sideband, its share of the rate keeps growing until \(\kappa\) reaches that narrower width, and the plateau sets in at a higher \(Q\).

The other assumption is that the cavity holds one dot and at most one excitation. Unexcited dots on resonance absorb cavity photons, each at a rate of about \(R\). At \(Q=1000\), roughly 110 to 150 aligned dots would absorb as fast as the cavity leaks: \(\kappa/R=153\), while the decay rate of the cavity field doubles at about 110 dots. With many excited dots, stimulated emission can enter as well, and the lifetime is then no longer a property of spontaneous emission alone.

Numerical values quoted here were computed with a short program.
